# Distance errors from Gaussian fits to K-edge absorption fine structure: verification in Python

```python
"""Cumulant expansion of EXAFS and the bias from neglecting C3.
Tests: pair formula (finite differences), moment-cumulant algebra (sympy),
known distributions (quadrature), amplitude/phase series against the direct
Fourier sum, thermal cumulants against diagonalization of a Morse pair, and
bias formulas against nonlinear least-squares fits.
Constants are CGS; lengths are then in Angstrom (1e-8 cm), energies in eV."""
import numpy as np
import sympy as sp
from math import comb, factorial
from scipy import constants as sc
from scipy.optimize import least_squares

hbar, me, amu = sc.hbar*1e7, sc.m_e*1e3, sc.atomic_mass*1e3   # erg s, g, g
eV, kB = sc.e*1e7, sc.k/sc.e                                  # erg, eV/K
h2m = hbar**2/(2*me)/eV*1e16                                  # eV A^2
close = lambda a, b, tol: abs(a - b) <= tol*abs(b)

# 1. pair formula: mixed finite difference of the Green function
k, R, th, f, h = 8.0, 2.88, 0.7, 0.3 + 0.4j, 1e-3
def g0(z):
    d = np.hypot(R*np.sin(th), R*np.cos(th) - z)
    return np.exp(1j*k*d)/d
mixed = lambda G: (G(h, h) - G(h, -h) - G(-h, h) + G(-h, -h))/(4*h*h)
chi_fd = mixed(lambda a, b: f*g0(a)*g0(b)).imag/mixed(lambda a, b: k*np.sinc(k*(a-b)/np.pi))
chi_th = 3*np.cos(th)**2*(f*(1j*k - 1/R)**2*np.exp(2j*k*R)).imag/(k**3*R**2)
assert abs(chi_fd - chi_th) < 1e-3*3*np.cos(th)**2*abs(f)/(k*R**2)  # O((kh)^2)

# 2. algebra: log of the moment series, real/imaginary split
t, ks = sp.symbols('t k', real=True)
m = (1,) + sp.symbols('m1:5', real=True)
u = sum(m[n]*t**n/factorial(n) for n in range(1, 5))
K = sp.expand(sum(sp.Rational((-1)**(j+1), j)*u**j for j in range(1, 5)))
mu_c = lambda n: sum(comb(n, j)*m[j]*(-m[1])**(n-j) for j in range(n+1))
for n, ref in ((2, mu_c(2)), (3, mu_c(3)), (4, mu_c(4) - 3*mu_c(2)**2)):
    assert sp.expand(K.coeff(t, n)*factorial(n) - ref) == 0
c = sp.symbols('c0:7', real=True)
S = sp.expand(sum((2*sp.I*ks)**n*c[n]/factorial(n) for n in range(7)))
assert sp.expand(sp.re(S) - (c[0]-2*ks**2*c[2]+2*ks**4*c[4]/3-4*ks**6*c[6]/45)) == 0
assert sp.expand(sp.im(S) - (2*ks*c[1]-4*ks**3*c[3]/3+4*ks**5*c[5]/15)) == 0

def cumulants(r, p, nmax=8):
    """C[0]=ln(sum p), C[1]=mean, C[n] by recursion on central moments."""
    z = p.sum(); mean = (p*r).sum()/z
    mo = [(p*(r - mean)**n).sum()/z for n in range(nmax+1)]
    C = np.zeros(nmax+1)
    for n in range(2, nmax+1):
        C[n] = mo[n] - sum(comb(n-1, j-1)*C[j]*mo[n-j] for j in range(2, n))
    C[0], C[1] = np.log(z), mean
    return C

# 3. distributions with known cumulants
y = np.linspace(0, 3, 30001); ag, tg = 9, 0.03
Cg = cumulants(y, y**(ag-1)*np.exp(-y/tg))
for n in range(1, 9):
    assert close(Cg[n], ag*factorial(n-1)*tg**n, 1e-6)
d = 0.08
Cs = cumulants(np.array([-d, d]), np.ones(2))
assert close(Cs[4], -2*d**4, 1e-10) and close(Cs[6], 16*d**6, 1e-10) and abs(Cs[3]) < 1e-15
print(f"hbar^2/2m = {h2m:.5f} eV A^2")
print(f"gamma a={ag}, theta={tg} A: C3={Cg[3]:.4e} A^3, radius k={1/(2*tg):.2f} 1/A")
print(f"split shell d={d} A: C4={Cs[4]:.4e} A^4, beat k={np.pi/(4*d):.2f} 1/A")

# 4. Morse pair by sinc-DVR diagonalization
r0, mu, thE, lam = 2.88, 98.48, 135.0, 8.0
hw = kB*thE; h2mu = hbar**2/(2*mu*amu)/eV*1e16; k0 = hw**2/(2*h2mu)
x = np.linspace(-0.8, 1.6, 481); dx = x[1] - x[0]; r = r0 + x
ij = np.subtract.outer(np.arange(x.size), np.arange(x.size))
Tkin = h2mu/dx**2*np.where(ij == 0, np.pi**2/3,
                           2.0*(1 - 2*(ij % 2))/np.where(ij == 0, 1, ij)**2)
def solve(al):
    D = k0/(2*al*al)
    E, U = np.linalg.eigh(Tkin + np.diag(D*(1 - np.exp(-al*x))**2))
    n = np.arange(20) + 0.5
    assert np.max(abs(E[:20] - (hw*n - (hw*n)**2/(4*D)))) < 1e-8
    return E, U
sol = {al: solve(al) for al in (1.0, 0.1, -0.1)}
def dist(al, T):
    E, U = sol[al]
    rho = U**2 @ np.exp(-(E - E[0])/(kB*T)); rho /= rho.sum()
    return rho, rho*np.exp(-2*r/lam)/r**2
def pert(al, T):
    b, k3 = hw/(2*kB*T), k0*al/2
    s2 = hw/(2*k0)/np.tanh(b)
    return 3*k3*s2/k0, s2, k3*hw**2/(2*k0**3)*(1 + 3/np.sinh(b)**2)
for T in (20.0, 50.0, 300.0, 400.0):      # weak anharmonicity: first order holds
    Cr = cumulants(r, dist(0.1, T)[0]); a, s2, c3 = pert(0.1, T)
    assert close(Cr[1]-r0, a, 0.01) and close(Cr[2], s2, 0.01) and close(Cr[3], c3, 0.01)
ratio = (Cr[1] - r0)*Cr[2]/Cr[3]
assert abs(ratio - 0.5) < 0.012           # classical limit, quantum rest ~0.01
print(f"inputs: r0={r0} A, mu={mu} u, theta_E={thE} K, alpha=1.0 1/A, lambda={lam} A")
print(f"hbar*omega={hw*1e3:.3f} meV, omega={hw*eV/hbar:.4e} 1/s, D={k0/2:.4f} eV")
print(f"k0={k0:.4f} eV/A^2 = {k0*eV*1e16:.4e} erg/cm^2, k3={k0/2:.4f} eV/A^3")
print(f"a*C2/C3 (alpha=0.1 1/A, 400 K) = {ratio:.4f}")

# 5. 300 K: real and effective cumulants, series against direct sum
rho, P = dist(1.0, 300.0); Cr, C = cumulants(r, rho), cumulants(r, P)
a, s2, c3 = pert(1.0, 300.0)
print(f"300 K first order: a={a:.5f} A, sigma^2={s2:.5f} A^2, C3={c3:.3e} A^3")
for name, Q in (("real", Cr), ("eff.", C)):
    print(f"300 K {name}: C1={Q[1]:.5f} A, C2={Q[2]:.5f} A^2, C3={Q[3]:.3e} A^3")
    print(f"   C4={Q[4]:.3e} A^4, C5={Q[5]:.3e} A^5, C6={Q[6]:.3e} A^6, C7={Q[7]:.3e} A^7")
h1, h2 = -2/Cr[1] - 2/lam, 2/Cr[1]**2
assert close(h1*Cr[2], C[1] - Cr[1], 0.03)
assert close(h1*Cr[3] + h2*Cr[2]**2, C[2] - Cr[2], 0.06)
print(f"C0={C[0]:.4f} (ln of 1/A^2), h'={h1:.4f} 1/A, h''={h2:.4f} 1/A^2")
print(f"C1-C1*: exact {C[1]-Cr[1]:.5f} A, formula {h1*Cr[2]:.5f} A")
print(f"C2-C2*: exact {C[2]-Cr[2]:.3e} A^2, formula {h1*Cr[3]+h2*Cr[2]**2:.3e} A^2")
def Frel(kk, P, c1):   # F(k) exp(-C0 - 2ikC1) by direct summation
    return np.exp(2j*np.outer(kk, r - c1)) @ P/P.sum()
term = lambda n, kk, C: (2j*kk)**n*C[n]/factorial(n)
L = np.log(Frel(np.array([1.0, 6.0, 12.0]), P, C[1]))
assert close(L[0].imag, -4/3*C[3], 0.01) and close(L[0].real + 2*C[2], 2/3*C[4], 0.01)
for Lk, kk, tol in ((L[1], 6.0, 2e-4), (L[2], 12.0, 0.03)):   # just above the n=7 phase term
    ser = sum(term(n, kk, C) for n in range(2, 9))
    assert abs(Lk.real - ser.real) < tol and abs(Lk.imag - ser.imag) < tol
    print(f"k={kk:.0f} 1/A: ln amp exact {Lk.real:.5f}, series {ser.real:.5f};"
          f" phase {Lk.imag:.5f}, {ser.imag:.5f} rad")
print("k=12 amp terms n=2,4,6,8:", *[f"{term(n, 12., C).real:.4f}" for n in (2, 4, 6, 8)])
print("k=12 phase terms n=3,5,7 (rad):", *[f"{term(n, 12., C).imag:.4f}" for n in (3, 5, 7)])

# 6. nonlinear fits; parameters c0, s2, dR and optionally dE or C3
def fit(P, C, kk, extra=None, real_chi=False):
    g = kk**2/100; data = Frel(kk, P, C[1])*np.exp(2j*kk*C[1])
    def model(p):
        q = np.sqrt(kk**2 - (p[3]/h2m if extra == 'E0' else 0.0))
        ph = 2*q*(C[1] + p[2]) - (4/3*q**3*p[3] if extra == 'C3' else 0.0)
        return np.exp(p[0] - 2*q*q*p[1] + 1j*ph)
    def res(p):
        dd = g*(model(p) - data)
        return dd.imag if real_chi else np.concatenate([dd.real, dd.imag])
    p = least_squares(res, [0, C[2], 0] + ([0] if extra else []), jac='3-point',
                      x_scale='jac', xtol=1e-14, ftol=1e-14, gtol=1e-14).x
    return p, g*g*abs(data)*abs(model(p)), g*g*abs(data)**2
bias_fix = lambda psi, w, kk: (w*kk*psi).sum()/(2*(w*kk**2).sum())
def bias_E0(psi, w, kk, c1):
    v = w/kk**2; v = v/v.sum(); X = kk**2; av = lambda q: (v*q).sum()
    dR = (av(kk*psi*X) - av(kk*psi)*av(X))/(2*(av(X*X) - av(X)**2))
    return dR, (2*dR*av(X) - av(kk*psi))*h2m/(c1 + dR)
kk = np.linspace(3, 12, 181)
psi = np.angle(Frel(kk, P, C[1])); ps = {n: term(n, kk, C).imag for n in (3, 5, 7)}
pf, wf, _ = fit(P, C, kk); pe, we, _ = fit(P, C, kk, 'E0')
pr = fit(P, C, kk, real_chi=True)[0]; p3 = fit(P, C, kk, 'C3')[0]
bf = [bias_fix(ps[n], wf, kk) for n in (3, 5, 7)]
be = [bias_E0(ps[n], we, kk, C[1])[0] for n in (3, 5, 7)]
k2f, k2e = (wf*kk**4).sum()/(wf*kk**2).sum(), -1.5*be[0]/C[3]
ex = bias_E0(psi, we, kk, C[1])
assert close(bias_fix(psi, wf, kk), pf[2], 0.02)              # sin x ~ x
assert close(ex[0], pe[2], 0.02) and close(ex[1], pe[3], 0.03)
assert close(bf[0], pf[2], 0.25) and close(be[0], pe[2], 0.25)  # C5 omitted
assert close(sum(bf), pf[2], 0.04) and close(sum(be), pe[2], 0.04)
assert close(pr[2], pf[2], 0.06)                              # window-edge ripple
assert pe[2] < pf[2] < 0 and pe[3] < 0 and abs(p3[2]) < 0.25*abs(pf[2])
print("fit window 3-12 1/A, step 0.05 1/A, envelope g=k^2 (p=2), phi=0")
print(f"E0 fixed: k_eff^2={k2f:.2f} 1/A^2, fitted s2={pf[1]:.5f} A^2")
print("   dR from C3,C5,C7 (A):", *[f"{b:.5f}" for b in bf], f"sum {sum(bf):.5f}")
print(f"   dR fit complex {pf[2]:.5f} A, fit real chi {pr[2]:.5f} A")
print(f"E0 free: Cov/Var={k2e:.2f} 1/A^2, dE fit {pe[3]:.3f} eV, linear {ex[1]:.3f} eV")
print("   dR from C3,C5,C7 (A):", *[f"{b:.5f}" for b in be], f"sum {sum(be):.5f}")
print(f"   dR fit {pe[2]:.5f} A")
print(f"C3 free: dR={p3[2]:.5f} A, fitted C3={p3[3]:.3e} A^3")
print(f"(4/3)*C2*k_eff^2 = {4/3*C[2]*k2f:.3f}")
print(f"uniform weight k_eff^2 = {0.6*(12**5-3**5)/(12**3-3**3):.2f} 1/A^2")
print(f"local k=10 1/A: -(2/3)k^2C3={-200/3*C[3]:.5f} A, -2k^2C3={-200*C[3]:.5f} A")

# 7. weak anharmonicity of both signs: C3-only formulas must be accurate
for al in (0.1, -0.1):
    Pw = dist(al, 300.0)[1]; Cw = cumulants(r, Pw); p3w = -4/3*kk**3*Cw[3]
    q1, _, w1 = fit(Pw, Cw, kk); q2, _, w2 = fit(Pw, Cw, kk, 'E0')
    assert close(bias_fix(p3w, w1, kk), q1[2], 0.02) and q1[2]*al < 0
    assert close(bias_E0(p3w, w2, kk, Cw[1])[0], q2[2], 0.02)
    q3 = fit(Pw, Cw, np.linspace(0.05, 30, 600))[0]; unb = -2/3*Cw[3]*3.5/(4*Cw[2])
    assert close(unb, q3[2], 0.02)
    print(f"alpha={al}: C3={Cw[3]:.3e} A^3, dR fit {q1[2]:.6f} A,"
          f" formula {bias_fix(p3w, w1, kk):.6f} A")
    print(f"   unbounded window: fit {q3[2]:.6f} A, formula {unb:.6f} A")

# 8. temperature scan; fitted R corrected by +2 s2 (1/R + 1/lambda)
print("T(K) C1*-r0(A) C2*(A^2) C3*(A^3) Rapp-r0 E0 fixed(A) E0 free(A)")
rows = []
for T in (50.0, 100.0, 200.0, 300.0, 400.0):
    rho, P = dist(1.0, T); Cr, C = cumulants(r, rho), cumulants(r, P); app = []
    for extra in (None, 'E0'):
        p = fit(P, C, kk, extra)[0]; Rf = C[1] + p[2]
        app.append(Rf + 2*p[1]*(1/Rf + 1/lam) - r0)
    rows.append((Cr[1] - r0, *app))
    print(f"{T:.0f} {Cr[1]-r0:.5f} {Cr[2]:.5f} {Cr[3]:.3e} {app[0]:.5f} {app[1]:.5f}")
rows = np.array(rows)
assert np.all(np.diff(rows[:, 0]) > 0)                 # true expansion
assert np.all(rows[:, 2] < rows[:, 1]) and np.all(rows[:, 1] < rows[:, 0])
assert rows[3, 2] < rows[0, 2]                         # apparent contraction
print("50->300 K change (A): true %.5f, E0 fixed %.5f, E0 free %.5f" % tuple(rows[3]-rows[0]))
print("ALL CHECKS PASSED")
```

Printed output:

```
hbar^2/2m = 3.80998 eV A^2
gamma a=9, theta=0.03 A: C3=4.8600e-04 A^3, radius k=16.67 1/A
split shell d=0.08 A: C4=-8.1920e-05 A^4, beat k=9.82 1/A
inputs: r0=2.88 A, mu=98.48 u, theta_E=135.0 K, alpha=1.0 1/A, lambda=8.0 A
hbar*omega=11.633 meV, omega=1.7674e+13 1/s, D=1.5942 eV
k0=3.1884 eV/A^2 = 5.1083e+04 erg/cm^2, k3=1.5942 eV/A^3
a*C2/C3 (alpha=0.1 1/A, 400 K) = 0.5092
300 K first order: a=0.01237 A, sigma^2=0.00824 A^2, C3=1.973e-04 A^3
300 K real: C1=2.89270 A, C2=0.00863 A^2, C3=2.225e-04 A^3
   C4=1.318e-05 A^4, C5=1.249e-06 A^5, C6=1.647e-07 A^6, C7=2.800e-08 A^7
300 K eff.: C1=2.88467 A, C2=0.00845 A^2, C3=2.118e-04 A^3
   C4=1.220e-05 A^4, C5=1.123e-06 A^5, C6=1.436e-07 A^6, C7=2.368e-08 A^7
C0=-2.8427 (ln of 1/A^2), h'=-0.9414 1/A, h''=0.2390 1/A^2
C1-C1*: exact -0.00803 A, formula -0.00813 A
C2-C2*: exact -1.860e-04 A^2, formula -1.916e-04 A^2
k=6 1/A: ln amp exact -0.59813, series -0.59813; phase -0.05883, -0.05885 rad
k=12 1/A: ln amp exact -2.29268, series -2.28885; phase -0.42928, -0.43510 rad
k=12 amp terms n=2,4,6,8: -2.4325 0.1687 -0.0381 0.0131
k=12 phase terms n=3,5,7 (rad): -0.4881 0.0745 -0.0215
fit window 3-12 1/A, step 0.05 1/A, envelope g=k^2 (p=2), phi=0
E0 fixed: k_eff^2=84.18 1/A^2, fitted s2=0.00795 A^2
   dR from C3,C5,C7 (A): -0.01189 0.00122 -0.00026 sum -0.01093
   dR fit complex -0.01087 A, fit real chi -0.01088 A
E0 free: Cov/Var=124.93 1/A^2, dE fit -0.904 eV, linear -0.899 eV
   dR from C3,C5,C7 (A): -0.01764 0.00212 -0.00049 sum -0.01601
   dR fit -0.01592 A
C3 free: dR=-0.00065 A, fitted C3=1.821e-04 A^3
(4/3)*C2*k_eff^2 = 0.948
uniform weight k_eff^2 = 87.69 1/A^2
local k=10 1/A: -(2/3)k^2C3=-0.01412 A, -2k^2C3=-0.04237 A
alpha=0.1: C3=1.967e-05 A^3, dR fit -0.001085 A, formula -0.001086 A
   unbounded window: fit -0.001391 A, formula -0.001392 A
alpha=-0.1: C3=-2.007e-05 A^3, dR fit 0.001105 A, formula 0.001106 A
   unbounded window: fit 0.001413 A, formula 0.001413 A
T(K) C1*-r0(A) C2*(A^2) C3*(A^3) Rapp-r0 E0 fixed(A) E0 free(A)
50 0.00314 0.00210 6.530e-06 0.00268 0.00247
100 0.00469 0.00314 2.308e-05 0.00312 0.00243
200 0.00856 0.00578 9.492e-05 0.00286 0.00039
300 0.01270 0.00863 2.225e-04 0.00133 -0.00373
400 0.01697 0.01162 4.129e-04 -0.00071 -0.00889
50->300 K change (A): true 0.00956, E0 fixed -0.00135, E0 free -0.00620
ALL CHECKS PASSED
```
